# The Coulson–Fischer point of H₂ as a triplet instability

## Conventions

Two electrons move in the field of two protons fixed a distance $R$ apart. The Hamiltonian is nonrelativistic, with lengths in bohr and energies in hartree. The orbital space is spanned by two real orthonormal functions $g$ and $u$, even and odd under inversion through the bond midpoint. The operator $h$ contains the kinetic energy and the attraction to both protons. For two charge distributions we write

$$(f|f')=\iint \frac{f(\mathbf r_1)\,f'(\mathbf r_2)}{r_{12}}\,d^3r_1\,d^3r_2 ,$$

and define $J_{gg}=(g^2|g^2)$, $J_{uu}=(u^2|u^2)$, $J_{gu}=(g^2|u^2)$ and $K_{gu}=(gu|gu)$. Parity gives $h_{gu}=0$ and $(g^2|gu)=(u^2|gu)=0$. The Coulomb kernel has the positive Fourier transform $4\pi/k^2$, so $K_{gu}>0$ and

$$G\equiv(g^2-u^2|g^2-u^2)=J_{gg}+J_{uu}-2J_{gu}\ge 0 .$$

The symbol $|\psi_1\bar\psi_2|$ is the normalized determinant with a spin-up electron in $\psi_1$ and a spin-down electron in $\psi_2$. The restricted Hartree–Fock (RHF) state is $|g\bar g|$, with total and orbital energies

$$E_{\rm RHF}=2h_{gg}+J_{gg}+\frac1R,\qquad \varepsilon_g=h_{gg}+J_{gg},\qquad \varepsilon_u=h_{uu}+2J_{gu}-K_{gu} .$$

Unrestricted Hartree–Fock (UHF) lets $\psi_1$ and $\psi_2$ differ. We take both to be real.

## Problem 1. The energy of a determinant

*Find the energy of $|\psi_1\bar\psi_2|$ for $\psi_i=g\cos\theta_i+u\sin\theta_i$.*

**Solution.** Electrons of opposite spin have no exchange term, so

$$E=\langle\psi_1|h|\psi_1\rangle+\langle\psi_2|h|\psi_2\rangle+(\psi_1^2|\psi_2^2)+\frac1R .$$

With $x_i=\sin^2\theta_i$,

$$\langle\psi_i|h|\psi_i\rangle=h_{gg}+x_i(h_{uu}-h_{gg}),\qquad \psi_i^2=g^2+x_i(u^2-g^2)+gu\sin2\theta_i .$$

The cross terms between the even and odd parts of the densities vanish, and $(g^2|u^2-g^2)=J_{gu}-J_{gg}$. Therefore

$$E=E_{\rm RHF}+\Delta\,(x_1+x_2)+G\,x_1x_2+K_{gu}\sin2\theta_1\sin2\theta_2 , \tag{1}$$

where

$$\Delta=h_{uu}-h_{gg}-J_{gg}+J_{gu}=\varepsilon_u-\varepsilon_g-J_{gu}+K_{gu} .$$

## Problem 2. The stability of RHF

*Put $\theta_1=\phi+\theta$ and $\theta_2=\phi-\theta$. Expand the energy to second order and find when it falls below $E_{\rm RHF}$.*

**Solution.** The angle $\phi$ rotates both orbitals together, and $\theta$ rotates them apart. Equation (1) has no linear term, so RHF is stationary. Its quadratic part is $\Delta(\theta_1^2+\theta_2^2)+4K_{gu}\theta_1\theta_2$, which in the new angles reads

$$E-E_{\rm RHF}=2\lambda_S\,\phi^2+2\lambda_T\,\theta^2+\dots$$

with

$$\lambda_S=\Delta+2K_{gu},\qquad \lambda_T=\Delta-2K_{gu}=\varepsilon_u-\varepsilon_g-J_{gu}-K_{gu} . \tag{2}$$

Since $\lambda_S-\lambda_T=4K_{gu}>0$, the $\theta$ direction is the softer one. RHF is a local minimum for $\lambda_T>0$, and UHF falls below it when

$$\boxed{\varepsilon_u-\varepsilon_g-J_{gu}-K_{gu}<0 .}$$

The distance $R_{\rm CF}$ at which $\lambda_T$ changes sign is the **Coulson–Fischer point**.

## Problem 3. Why it is a triplet instability

*For $\phi=0$, resolve the determinant into spin eigenstates. Find $\langle\hat S^2\rangle$ and relate $\lambda_T$ to the triplet energy.*

**Solution.** Multiplying out the two orbitals gives

$$|\psi_1\bar\psi_2|=\cos^2\theta\,|g\bar g|-\sin^2\theta\,|u\bar u|+\frac{\sin2\theta}{\sqrt2}\,\Psi_T ,$$

$$\Psi_T=\frac{|u\bar g|-|g\bar u|}{\sqrt2}=\tfrac12\,[u(1)g(2)-g(1)u(2)]\,[\uparrow\downarrow+\downarrow\uparrow] .$$

The two closed shells are singlets, and $\Psi_T$ is the triplet with zero spin projection. At first order in $\theta$ the rotation therefore adds pure triplet to the RHF state. The triplet has weight $\tfrac12\sin^22\theta$ and $\hat S^2$ eigenvalue 2, so

$$\langle\hat S^2\rangle=\sin^22\theta . \tag{3}$$

Its energy is $E_T=h_{gg}+h_{uu}+J_{gu}-K_{gu}+1/R$, and comparison with (2) gives

$$\lambda_T=(E_T-E_{\rm RHF})-K_{gu} .$$

The first term comes from the triplet weight $2\theta^2$. The second comes from the amplitude $-\theta^2$ of $|u\bar u|$, which couples to $|g\bar g|$ with matrix element $K_{gu}$. At the Coulson–Fischer point the triplet thus still lies above RHF, by $K_{gu}$.

## Problem 4. The mixing angle

*Assume $G<4K_{gu}$. Minimize (1) over both angles.*

**Solution.** Let $y=\cos2\phi$ and $z=\cos2\theta$, each ranging over $[-1,1]$. The product formulas for sines and cosines turn (1) into

$$E-E_{\rm RHF}=\Delta(1-yz)+\tfrac14G\,(z-y)^2+K_{gu}(z^2-y^2).$$

The coefficient of $y^2$ is $G/4-K_{gu}<0$, so at fixed $z$ the minimum lies at $y=\pm1$. Reversing the signs of both $y$ and $z$ leaves the energy unchanged, so we may choose $y=1$, that is $\phi=0$. With $x=\sin^2\theta$ and $z=1-2x$,

$$E=E_{\rm RHF}+2\lambda_Tx+Dx^2,\qquad D=G+4K_{gu}>0 .$$

For $\lambda_T\ge0$ the minimum on $0\le x\le1$ is at $x=0$, and UHF coincides with RHF. For $-D\le\lambda_T<0$ it lies at

$$\sin^2\theta=-\frac{\lambda_T}{D},\qquad E_{\rm UHF}=E_{\rm RHF}-\frac{\lambda_T^2}{D}. \tag{4}$$

Writing out $\cos^2\theta=(D+\lambda_T)/D$ gives

$$\boxed{\cos^2\theta=\frac{h_{uu}-h_{gg}+J_{uu}-J_{gu}+2K_{gu}}{J_{gg}+J_{uu}-2J_{gu}+4K_{gu}}.}$$

The solutions $\pm\theta$ have the same energy and differ by an interchange of the spin-up and spin-down orbitals.

## Problem 5. Atomic orbitals and the Hubbard dimer

*Let $a$ be a real normalized orbital on one atom and $b$ its inversion image, with overlap $S$. Express the molecular integrals through $h_{aa}$, $h_{ab}$ and*

$$U=(a^2|a^2),\quad V=(a^2|b^2),\quad L=(a^2|ab),\quad X=(ab|ab).$$

*Then treat the Hubbard dimer, defined by $h_{ab}=-t<0$, $U>0$ and $S=h_{aa}=V=L=X=0$, with the constant $1/R$ dropped.*

**Solution.** The symmetry orbitals are $g=(a+b)/\sqrt{2(1+S)}$ and $u=(a-b)/\sqrt{2(1-S)}$. Their products are

$$g^2=\frac{a^2+b^2+2ab}{2(1+S)},\qquad u^2=\frac{a^2+b^2-2ab}{2(1-S)},\qquad gu=\frac{a^2-b^2}{2\sqrt{1-S^2}} .$$

Inserting them in the definitions gives

$$\begin{aligned}
h_{gg}&=\frac{h_{aa}+h_{ab}}{1+S}, & h_{uu}&=\frac{h_{aa}-h_{ab}}{1-S},\\
J_{gg}&=\frac{U+V+4L+2X}{2(1+S)^2}, & J_{uu}&=\frac{U+V-4L+2X}{2(1-S)^2},\\
J_{gu}&=\frac{U+V-2X}{2(1-S^2)}, & K_{gu}&=\frac{U-V}{2(1-S^2)} .
\end{aligned} \tag{5}$$

For the Hubbard dimer, $h_{gg}=-t$, $h_{uu}=t$, and all four two-electron integrals equal $U/2$. Then $G=0$, $D=2U$ and $\lambda_T=2t-U>-D$, so the premises of Problem 4 hold. The instability sets in at

$$\boxed{U=2t .}$$

For $U>2t$, equations (3) and (4) with $E_{\rm RHF}=-2t+U/2$ give

$$\cos2\theta=\frac{2t}{U},\qquad E_{\rm UHF}=-\frac{2t^2}{U},\qquad \langle\hat S^2\rangle=1-\frac{4t^2}{U^2}.$$

## Problem 6. The STO-3G integrals

*The STO-3G orbital on a proton at $\mathbf A$ is*

$$a(\mathbf r)=N\sum_{i=1}^3 d_i\left(\frac{2\alpha_i}{\pi}\right)^{3/4}e^{-\alpha_i|\mathbf r-\mathbf A|^2},\qquad \alpha_i=\zeta^2\alpha_i^0 ,$$

*where $N$ normalizes $a$. The basis is defined by the given scale factor $\zeta$ = 1.24 and the parameters below. Find the integrals that enter (5).*

| $i$ | $\alpha_i^0$ (bohr⁻²) | $d_i$ |
|---|---|---|
| 1 | 0.109818 | 0.444635 |
| 2 | 0.405771 | 0.535328 |
| 3 | 2.22766 | 0.154329 |

**Solution.** Take two primitives $e^{-\alpha|\mathbf r-\mathbf A|^2}$ and $e^{-\beta|\mathbf r-\mathbf B|^2}$ whose centres are a distance $\ell$ apart, with $\ell=0$ or $R$. Completing the square shows that their product is a spherical Gaussian with exponent $p=\alpha+\beta$, centre $\mathbf P=(\alpha\mathbf A+\beta\mathbf B)/p$ and total charge

$$s=(\pi/p)^{3/2}e^{-\mu\ell^2},\qquad \mu=\alpha\beta/p .$$

This charge is the overlap of the primitives. Applying $-\tfrac12\nabla_{\mathbf B}^2$ to it gives their kinetic integral, $\mu(3-2\mu\ell^2)\,s$.

By Gauss's law, a unit Gaussian charge of exponent $p$ produces at distance $\rho$ the potential

$$w(p,\rho)=\frac{\operatorname{erf}(\sqrt p\,\rho)}{\rho},\qquad w(p,0)=2\sqrt{p/\pi}.$$

The attraction to a proton at $\mathbf C$ is therefore $-s\,w(p,|\mathbf P-\mathbf C|)$. Two Gaussian charges repel as a point charge and their convolution do, so the two-electron integral of two such products is

$$s\,s'\,w\!\left(\frac{pp'}{p+p'},\,|\mathbf P-\mathbf P'|\right).$$

Give each primitive the weight $Nd_i(2\alpha_i/\pi)^{3/4}$ and sum. The one-electron integrals $S$, $h_{aa}$ and $h_{ab}$ have $3^2$ terms each, and $U$, $V$, $L$ and $X$ have $3^4$ each.

Two results are independent of $R$. The on-site repulsion is $U$ = 0.7746 hartree. The energy of one atom in this basis, which is $h_{aa}$ without the attraction to the other proton, is $E_{\rm H}$ = -0.4666 hartree.

## Problem 7. STO-3G H₂ along the stretch

*Follow the RHF and UHF solutions of this model as $R$ grows. Locate the Coulson–Fischer point, and find the behaviour just beyond it and at dissociation.*

**Solution.** At each distance, insert the integrals of Problem 6 in (5), then evaluate (2), (3) and (4). The conditions $G<4K_{gu}$ and $\lambda_T>-D$ hold in every row of the table. Energies are in hartree.

| $R$ (bohr) | $\lambda_T$ | $D$ | $\theta$ (degrees) | $\langle\hat S^2\rangle$ | $E_{\rm RHF}$ | $E_{\rm UHF}$ |
|---|---|---|---|---|---|---|
| 1.4 | 0.4036 | 0.7700 | 0 | 0 | -1.1167 | -1.1167 |
| 2.0 | 0.0737 | 0.8358 | 0 | 0 | -1.0492 | -1.0492 |
| 2.5 | -0.1125 | 0.8947 | 20.8 | 0.440 | -0.9658 | -0.9799 |
| 4.0 | -0.4314 | 1.0648 | 39.5 | 0.964 | -0.7611 | -0.9358 |
| 6.0 | -0.5920 | 1.2162 | 44.2 | 0.999 | -0.6451 | -0.9332 |

**The crossing.** The sign of $\lambda_T$ changes between 2.0 and 2.5 bohr. Solving $\lambda_T(R)=0$ in this interval gives

**$R_{\rm CF}$ = 2.18 bohr, or 1.15 Å.**

There the overlap is $S$ = 0.4109, and the other atomic integrals are, in hartree:

| $h_{aa}$ | $h_{ab}$ | $V$ | $L$ | $X$ |
|---|---|---|---|---|
| -0.9177 | -0.5491 | 0.4310 | 0.2442 | 0.1041 |

The orbital gap $\varepsilon_u-\varepsilon_g$ = 0.8068 hartree equals the sum of $J_{gu}$ = 0.6001 and $K_{gu}$ = 0.2067 hartree. RHF thus becomes unstable while its orbital gap is still open.

**The onset.** At $R_{\rm CF}$ we have $G<4K_{gu}$ and $D$ = 0.857 hartree. A central difference gives the slope $\lambda_T'=d\lambda_T/dR$ = -0.387 hartree/bohr. To leading order in $R-R_{\rm CF}>0$, equation (4) becomes

$$\theta\simeq\sqrt{-\lambda_T'/D}\;(R-R_{\rm CF})^{1/2},\qquad E_{\rm UHF}-E_{\rm RHF}\simeq-\frac{\lambda_T'^{\,2}}{D}\,(R-R_{\rm CF})^2 .$$

The angle opens as a square root, with coefficient 0.672 rad bohr$^{-1/2}$. The lowest Hartree–Fock energy and its slope are continuous at $R_{\rm CF}$, while its second derivative drops by $2\lambda_T'^{\,2}/D$ = 0.350 hartree/bohr².

**Dissociation.** As $R\to\infty$, the integrals $S$, $h_{ab}$, $V$, $L$ and $X$ vanish and $h_{aa}\to E_{\rm H}$. The model becomes the Hubbard dimer with $t\to0$, shifted in energy by $2E_{\rm H}$. Hence $\theta\to\pi/4$, $\psi_1\to a$, $\psi_2\to b$ and $\langle\hat S^2\rangle\to1$, so the determinant is half singlet and half triplet. The UHF energy tends to that of two separate atoms, $2E_{\rm H}$ = -0.9332 hartree, and the RHF energy tends to a limit higher by $U/2$ = 0.3873 hartree.